# Why can a sphere cancel its backscattering but not its forward scattering?

I am working on the scattering of red light by a GaAs nanosphere and have met the two Kerker conditions. The first, $a_1=b_1$ for the electric and magnetic dipole coefficients, is said to remove the backscattering. The second, $a_1=-b_1$, or $\varepsilon=(4-\mu)/(2\mu+1)$ for a small sphere, is said to remove the forward scattering. But the optical theorem ties the extinction to the forward amplitude, so how can a particle scatter and yet send nothing forward? Can someone derive both conditions and show what is left of them for a lossy sphere with $\mu=1$?

---

## Answer

The backward amplitude can vanish. The forward amplitude of a passive sphere cannot, unless the sphere scatters nothing at all. The second Kerker condition cancels the leading term of an expansion in the radius, and the optical theorem is satisfied by a term of higher order.

### 1. Premises and conventions

A homogeneous sphere of radius $R$ lies in vacuum. Its response is linear, local and isotropic, with nonzero relative permittivity $\varepsilon$ and permeability $\mu$. Fields vary as $e^{-i\omega t}$, and *passive* means $\operatorname{Im}\varepsilon\ge0$ and $\operatorname{Im}\mu\ge0$.

The incident wave is $E_0\,\mathbf e_x e^{ikr\cos\theta}$ with $k=\omega/c$, so $\theta=0$ is forward. I write $\rho=kr$, $x=kR$ and $m=\sqrt{\varepsilon\mu}$, and $Z_0$ is the vacuum impedance. A prime is a derivative with respect to the argument, and a star is complex conjugation.

The Riccati–Bessel functions are $\psi_n(z)=zj_n(z)$ and $\xi_n(z)=zh_n^{(1)}(z)$. For real argument $\psi_n=\operatorname{Re}\xi_n$, and their Wronskian gives

$$\psi_n\xi_n'-\psi_n'\xi_n=i,\qquad \operatorname{Im}(\xi_n^*\xi_n')=1. \tag{1}$$

From the Legendre polynomials $P_n(\cos\theta)$ define $\pi_n=P_n'$ and $\tau_n=n(n+1)P_n-\cos\theta\,P_n'$, and from these the tangential vector harmonics

$$\mathbf X_n=\pi_n\cos\phi\,\mathbf e_\theta-\tau_n\sin\phi\,\mathbf e_\phi,\qquad \mathbf Y_n=\tau_n\cos\phi\,\mathbf e_\theta-\pi_n\sin\phi\,\mathbf e_\phi .$$

They are mutually orthogonal on the unit sphere, with

$$\int|\mathbf X_n|^2d\Omega=\int|\mathbf Y_n|^2d\Omega=\frac{2\pi n^2(n+1)^2}{2n+1}. \tag{2}$$

All sums below run over $n\ge1$.

### 2. The Mie coefficients

Separating Maxwell's equations in spherical coordinates gives one magnetic multipole, with radial function $u_n(\rho)$, and one electric multipole, with radial function $v_n(\rho)$, for each $n$. The tangential fields are

$$\begin{aligned}\mathbf E_t&=\sum_n\frac{E_n}{\rho}\Big[u_n\mathbf X_n-\frac{i}{\varepsilon}v_n'\mathbf Y_n\Big],\\ Z_0\mathbf H_t&=\mathbf e_r\times\sum_n\frac{E_n}{\rho}\Big[v_n\mathbf Y_n-\frac{i}{\mu}u_n'\mathbf X_n\Big],\end{aligned} \tag{3}$$

where $E_n=i^nE_0(2n+1)/[n(n+1)]$, and $\varepsilon$ and $\mu$ are replaced by 1 outside the sphere. Both radial functions obey

$$w''+\Big[\varepsilon\mu-\frac{n(n+1)}{\rho^2}\Big]w=0. \tag{4}$$

The multipole expansion of the incident plane wave is (3) with $u_n=v_n=\psi_n(\rho)$. Adding outgoing waves defines the electric coefficients $a_n$ and the magnetic coefficients $b_n$:

$$v_n=\psi_n-a_n\xi_n,\qquad u_n=\psi_n-b_n\xi_n\qquad(\rho>x).$$

Inside, regularity at the origin makes both functions proportional to $\psi_n(m\rho)$. The tangential fields are continuous at the surface, so by orthogonality $v_n$, $v_n'/\varepsilon$, $u_n$ and $u_n'/\mu$ are each continuous. Abbreviate $p=\psi_n(mx)$ and $q=m\psi_n'(mx)$, and let $v_n=C\psi_n(m\rho)$ inside. The two conditions on $v_n$ are

$$\psi_n-a_n\xi_n=Cp,\qquad \psi_n'-a_n\xi_n'=Cq/\varepsilon,$$

with $\psi_n$ and $\xi_n$ taken at $x$. Eliminating $C$, and repeating the step for $u_n$, gives

$$a_n=\frac{\varepsilon p\,\psi_n'-q\,\psi_n}{\varepsilon p\,\xi_n'-q\,\xi_n},\qquad b_n=\frac{\mu p\,\psi_n'-q\,\psi_n}{\mu p\,\xi_n'-q\,\xi_n}. \tag{5}$$

Reversing the sign of $m$ multiplies $p$ and $q$ by the same factor, so the branch of the square root has no effect.

For an interior solution $w$, multiply (4) by $w^*$ and integrate by parts from 0 to $x$. Since $w\propto\rho^{n+1}$ near the origin, the lower boundary term vanishes, and

$$w^*w'\Big|_{\rho=x^-}=\int_0^x\Big[|w'|^2+\frac{n(n+1)}{\rho^2}|w|^2-\varepsilon\mu|w|^2\Big]d\rho. \tag{6}$$

### 3. Forward and backward amplitudes

At large $\rho$, $\xi_n\to(-i)^{n+1}e^{i\rho}$ and $\xi_n'\to(-i)^ne^{i\rho}$. The scattered part of (3) then becomes

$$\mathbf E_s=E_0\frac{ie^{i\rho}}{\rho}\,\mathbf F,\qquad \mathbf F=\sum_n\frac{2n+1}{n(n+1)}\big(a_n\mathbf Y_n+b_n\mathbf X_n\big),$$

and the differential cross section is $d\sigma/d\Omega=|\mathbf F|^2/k^2$.

On the axis, $P_n(\pm1)=(\pm1)^n$ and $P_n'(\pm1)=(\pm1)^{n+1}n(n+1)/2$. At $\theta=0$ this gives $\mathbf X_n=\mathbf Y_n=\tfrac12n(n+1)\,\mathbf e_x$. At $\theta=\pi$ it gives $\mathbf X_n=-\mathbf Y_n=\tfrac12(-1)^nn(n+1)\,\mathbf e_x$. Hence

$$\mathbf F(0)=S\,\mathbf e_x,\qquad S=\frac12\sum_n(2n+1)(a_n+b_n),$$

$$\mathbf F(\pi)=-\frac12\sum_n(2n+1)(-1)^n(a_n-b_n)\,\mathbf e_x .$$

Define the forward and backward efficiencies as $4\pi\,d\sigma/d\Omega$ in that direction divided by $\pi R^2$, which is $4|\mathbf F|^2/x^2$:

$$Q_f=\frac1{x^2}\Big|\sum_n(2n+1)(a_n+b_n)\Big|^2, \tag{7}$$

$$Q_b=\frac1{x^2}\Big|\sum_n(2n+1)(-1)^n(a_n-b_n)\Big|^2. \tag{8}$$

Integrating $d\sigma/d\Omega$ over all directions with (2) and dividing by $\pi R^2$ gives the scattering efficiency

$$Q_{\rm sca}=\frac2{x^2}\sum_n(2n+1)\big(|a_n|^2+|b_n|^2\big). \tag{9}$$

### 4. Energy balance and passivity

The absorbed power is the inward flux of $\tfrac12\operatorname{Re}(\mathbf E\times\mathbf H^*)$ through a surface just outside the sphere. Insert (3), use $\mathbf e_r\cdot[\mathbf A\times(\mathbf e_r\times\mathbf B)]=\mathbf A\cdot\mathbf B$ for tangential vectors, and integrate with (2). Dividing by the incident intensity $|E_0|^2/2Z_0$ and by $\pi R^2$ gives

$$Q_{\rm abs}=-\frac2{x^2}\sum_n(2n+1)\operatorname{Im}\big(v_n^*v_n'+u_n^*u_n'\big).$$

For $v_n=\psi_n-a_n\xi_n$, the term $\psi_n\psi_n'$ is real, and (1) reduces the others to

$$\operatorname{Im}(v_n^*v_n')=|a_n|^2-\operatorname{Im}\big[a_n(\psi_n\xi_n'-\psi_n'\xi_n)\big]=|a_n|^2-\operatorname{Re}a_n .$$

The same holds for $u_n$ with $b_n$. In the extinction efficiency $Q_{\rm ext}=Q_{\rm sca}+Q_{\rm abs}$ the squared moduli therefore cancel, leaving the optical theorem:

$$Q_{\rm ext}=\frac2{x^2}\sum_n(2n+1)\operatorname{Re}(a_n+b_n)=\frac4{x^2}\operatorname{Re}S. \tag{10}$$

Passivity constrains each multipole separately. By the boundary conditions, $v_n^*v_n'$ just outside equals $v_n^*v_n'/\varepsilon$ just inside. Divide (6) by $\varepsilon$, take the imaginary part, and use $\operatorname{Im}(1/\varepsilon)=-\operatorname{Im}\varepsilon/|\varepsilon|^2$:

$$\operatorname{Re}a_n-|a_n|^2=\int_0^x\Big[\frac{\operatorname{Im}\varepsilon}{|\varepsilon|^2}\Big(|v_n'|^2+\frac{n(n+1)}{\rho^2}|v_n|^2\Big)+\operatorname{Im}\mu\,|v_n|^2\Big]d\rho .$$

The equation for $b_n$ follows on replacing $v_n$ by $u_n$ and exchanging $\varepsilon$ and $\mu$. For a passive sphere both integrands are nonnegative, so

$$\operatorname{Re}a_n\ge|a_n|^2,\qquad \operatorname{Re}b_n\ge|b_n|^2, \tag{11}$$

with equality when $\varepsilon$ and $\mu$ are real.

The same sign shows that the denominators in (5) cannot vanish for a passive sphere. A zero would allow a purely outgoing exterior solution $\xi_n$, whose positive $\operatorname{Im}(\xi_n^*\xi_n')$ could not match the nonpositive interior value.

### 5. The first Kerker condition

Put the two fractions in (5) over a common denominator. The terms in $p^2$ and $q^2$ cancel in the numerator, which leaves $(\varepsilon-\mu)pq\,(\psi_n\xi_n'-\psi_n'\xi_n)$. By (1),

$$a_n-b_n=\frac{i(\varepsilon-\mu)\,pq}{(\varepsilon p\,\xi_n'-q\,\xi_n)(\mu p\,\xi_n'-q\,\xi_n)}. \tag{12}$$

**If $\varepsilon=\mu$, every term of (8) vanishes.** The backscattering is then zero for any radius, with or without absorption.

For $\varepsilon\ne\mu$, consider *dipole order*, meaning that the terms with $n\ge2$ are dropped. Since $\pi_1=1$ and $\tau_1=\cos\theta$,

$$\mathbf F=\tfrac32\big[(a_1\cos\theta+b_1)\cos\phi\,\mathbf e_\theta-(a_1+b_1\cos\theta)\sin\phi\,\mathbf e_\phi\big],$$

and $Q_b=9|a_1-b_1|^2/x^2$. **At dipole order the backscattering vanishes if and only if $a_1=b_1$.** The pattern is then $|\mathbf F|^2=\tfrac94|a_1|^2(1+\cos\theta)^2$, and the full sum (8) retains its terms with $n\ge2$.

By (12), $a_1=b_1$ with $\varepsilon\ne\mu$ requires $\psi_1(mx)\,\psi_1'(mx)=0$. The left side of (6) then vanishes for $w=\psi_1(m\rho)$, so $\varepsilon\mu$ is a ratio of two positive integrals. The phases of a passive $\varepsilon$ and $\mu$ lie between 0 and $\pi$, so their product is real and positive only if both are real. An absorbing sphere with $\varepsilon\ne\mu$ therefore cannot satisfy $a_1=b_1$.

A lossless sphere with real $m>0$ can satisfy it, even with $\mu=1$. With $\psi_1(z)=\sin z/z-\cos z$, the smallest such sphere has $mx=z_0$, where $z_0$ = 2.744 is the first positive zero of $\psi_1'$.

### 6. The obstruction in the forward direction

At dipole order $Q_f=9|a_1+b_1|^2/x^2$, so forward cancellation requires $a_1=-b_1$. Adding the two inequalities (11) gives

$$\boxed{\operatorname{Re}(a_1+b_1)\ge|a_1|^2+|b_1|^2 .}$$

**For a passive sphere, $a_1=-b_1$ thus forces $a_1=b_1=0$.**

Higher multipoles cannot restore the cancellation, because by (11) each adds a nonnegative amount to $\operatorname{Re}S$. Combining $Q_f=4|S|^2/x^2\ge4(\operatorname{Re}S)^2/x^2$ with (10) and $Q_{\rm abs}\ge0$ gives, with all orders included,

$$\boxed{Q_f\ge\tfrac14x^2Q_{\rm ext}^2\ge\tfrac14x^2Q_{\rm sca}^2 .} \tag{13}$$

The first inequality is an equality when $\operatorname{Im}S=0$, and the second when nothing is absorbed. Interference can cancel the imaginary part of $S$, but the real part is positive whenever the sphere scatters.

### 7. The quasi-static second Kerker condition

Let $x\to0$ at fixed $\varepsilon\ne-2$ and $\mu\ne-2$. For small argument, $\psi_1(z)=(z^2/3)[1+O(z^2)]$ and $\xi_1(z)=-(i/z)[1+O(z^2)]$. The numerator of $a_1$ in (5) has the leading term $\tfrac29m^2x^3(\varepsilon-1)$, and the denominator tends to $\tfrac i3m^2(\varepsilon+2)$. Therefore

$$a_1=-\frac{2i}{3}x^3\,\frac{\varepsilon-1}{\varepsilon+2}+O(x^5),\qquad b_1=-\frac{2i}{3}x^3\,\frac{\mu-1}{\mu+2}+O(x^5).$$

The $x^3$ terms cancel in $a_1+b_1$ when

$$(\varepsilon-1)(\mu+2)+(\mu-1)(\varepsilon+2)=2\varepsilon\mu+\varepsilon+\mu-4=0,$$

that is, when

$$\varepsilon=\frac{4-\mu}{2\mu+1}. \tag{14}$$

For $\mu=1$ this gives $\varepsilon=1$, so a nonmagnetic sphere meets (14) only by being indistinguishable from vacuum. For general $\mu$, the imaginary part of (14) is $\operatorname{Im}\varepsilon=-9\operatorname{Im}\mu/|2\mu+1|^2$. Loss in one parameter would need gain in the other, so a passive solution has both real.

For real parameters (11) holds with equality. On the curve (14) the real part of the forward dipole sum is therefore

$$\operatorname{Re}(a_1+b_1)=|a_1|^2+|b_1|^2=\frac89\Big(\frac{\varepsilon-1}{\varepsilon+2}\Big)^2x^6+O(x^8).$$

This resolves the apparent contradiction. Condition (14) cancels the purely imaginary terms of order $x^3$, while the extinction is carried by a real term of order $x^6$, which the quasi-static coefficients omit.

### 8. A model of the GaAs nanosphere in the red

Take a vacuum wavelength of 700 nm. The photon energy, 1.77 eV, exceeds the GaAs band gap of 1.42 eV (compiled value at 300 K, Wing 2021), so I model the sphere as absorbing. The assumed parameters are $\operatorname{Re}\varepsilon$ = 14, $\operatorname{Im}\varepsilon$ = 1 and $\mu$ = 1, and the results below belong to this model, not to measured GaAs. They give $\operatorname{Re}m$ = 3.74 and $\operatorname{Im}m$ = 0.134.

Sphere A has $x\operatorname{Re}m=z_0$, the lossless condition for $a_1=b_1$ applied to the real part of the index. Sphere B has a radius of 100 nm, at which the imaginary parts of $a_1$ and $b_1$ have opposite signs. The coefficients come from (5), and the efficiencies from (7)–(10) summed through $n=4$.

| Quantity | Sphere A | Sphere B |
|---|---|---|
| $R$ (nm) | 81.6 | 100 |
| $x$ | 0.733 | 0.898 |
| $\operatorname{Re}a_1$ | 0.080 | 0.318 |
| $\operatorname{Im}a_1$ | -0.257 | -0.433 |
| $\operatorname{Re}b_1$ | 0.135 | 0.248 |
| $\operatorname{Im}b_1$ | -0.195 | 0.311 |
| $\operatorname{Re}(a_1+b_1)$ | 0.214 | 0.567 |
| $\lvert a_1\rvert^2+\lvert b_1\rvert^2$ | 0.129 | 0.447 |
| $Q_{\rm sca}$ | 1.44 | 3.34 |
| $Q_{\rm ext}$ | 2.40 | 4.24 |
| $Q_b$ | 0.101 | 5.99 |
| $Q_f$ | 4.39 | 3.92 |
| $x^2Q_{\rm ext}^2/4$ | 0.774 | 3.63 |

Sphere A scatters 44 times more strongly forward than backward. Its dipole coefficients remain unequal, as section 5 requires for an absorbing sphere with $\varepsilon\ne\mu$.

In sphere B the imaginary parts partly cancel and the backward direction is the stronger, with $Q_f/Q_b$ = 0.65. The real parts add, however, and the lower bound $x^2Q_{\rm ext}^2/4$ in (13) accounts for 92 percent of the forward scattering that remains.